# Defect diffusion under rapid charge exchange and its apparent activation energy: test program

```python
"""
Result under test: a defect that exchanges charge with a carrier bath diffuses,
in the long-wavelength limit, with D_mean = sum_q p_q D_q, and
  E_app = -d ln(D_mean)/d(beta)
        = <M + E + q*mu_star>_w - <E + q*mu_star>_p,
  mu_star = d(beta*mu)/d(beta).
Symbols: q charge, E formation energy at mu = 0, M migration barrier,
g degeneracy, mu Fermi level above the valence-band edge, beta = 1/kT,
p equilibrium populations, w = p*D/D_mean shares of the diffusivity.
Energies in eV, lengths in cm, times in s, unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

K_B = const.k / const.e
charge = np.array([1.0, 0.0, -1.0])
formation = np.array([1.7, 2.0, 2.9])
barrier = np.array([0.5, 1.0, 0.6])
degeneracy = np.array([1.0, 2.0, 1.0])
gap = 1.2
jump = 0.25e-7
attempt = 1.0e13
capture_coefficient = 1.0e-10   # cm^3/s, for holes
temperature = 600.0
beta0 = 1 / (K_B * temperature)
mu0 = 0.45


def populations(beta, mu):
    logs = np.log(degeneracy) - beta * (formation + charge * mu)
    weights = np.exp(logs - logs.max())
    return weights / weights.sum()


def state_diffusivity(beta):
    return jump**2 * attempt * np.exp(-beta * barrier)


def mean_diffusivity(beta, mu):
    return populations(beta, mu) @ state_diffusivity(beta)


def shares(beta, mu):
    parts = populations(beta, mu) * state_diffusivity(beta)
    return parts / parts.sum()


def activation(beta, mu, mu_star):
    energy = formation + charge * mu_star
    return shares(beta, mu) @ (barrier + energy) - populations(beta, mu) @ energy


def band_density(beta):
    """Effective density of states in cm^-3 for the free-electron mass."""
    thermal = const.e / beta
    return 2e-6 * (2 * np.pi * const.m_e * thermal / const.h**2) ** 1.5


def exchange_generator(p, capture_rate):
    """Column = initial state; hole capture and its detailed-balance reverse."""
    K = np.zeros((3, 3))
    K[0, 1] = K[1, 2] = capture_rate
    K[1, 0] = capture_rate * p[1] / p[0]
    K[2, 1] = capture_rate * p[2] / p[1]
    return K - np.diag(K.sum(axis=0))


def slow_decay(K, D, p, kappa2):
    root = np.sqrt(p)
    S = (K - np.diag(D) * kappa2) * root[None, :] / root[:, None]
    return -np.linalg.eigvalsh((S + S.T) / 2)[-1]


def minus_log_slope(function, beta, relative_step=1e-4):
    h = beta * relative_step
    return -(np.log(function(beta + h)) - np.log(function(beta - h))) / (2 * h)


# Exchange length and the slowest mode of the coupled equations
p = populations(beta0, mu0)
D = state_diffusivity(beta0)
D_mean = mean_diffusivity(beta0, mu0)
hole_density = band_density(beta0) * np.exp(-beta0 * mu0)
capture_rate = capture_coefficient * hole_density
K = exchange_generator(p, capture_rate)
partial = np.cumsum(p * (D - D_mean))[:2]
link_flux = np.array([p[1], p[2]]) * capture_rate
length2 = np.sum(partial**2 / link_flux) / D_mean
length = np.sqrt(length2)

kappa2 = 1e-6 / length2
assert abs(slow_decay(K, D, p, kappa2) / (D_mean * kappa2) - 1) < 1e-5
kappa2 = 0.03**2 / length2
deficit = 1 - slow_decay(K, D, p, kappa2) / (D_mean * kappa2)
assert abs(deficit / (kappa2 * length2) - 1) < 5e-3
ratios = {s: slow_decay(K, D, p, s**2 / length2) / (D_mean * s**2 / length2)
          for s in (0.1, 1.0, 3.0)}

# Profile amplitude: rapid exchange against nearly frozen charges
kappa2 = 0.1**2 / length2
decay_time = 1 / (D_mean * kappa2)
rapid = np.sum(expm((K - np.diag(D) * kappa2) * decay_time) @ p)
slow = np.sum(expm((1e-6 * K - np.diag(D) * kappa2) * decay_time) @ p)
frozen = p @ np.exp(-D * kappa2 * decay_time)
assert abs(rapid - np.exp(-1)) < 0.01
assert abs(slow - frozen) < 1e-3
assert abs(frozen - np.exp(-1)) > 0.3


# Displacement distribution of the lattice walk along one axis
def walk_moments(time, sites=801):
    position = np.arange(sites) - sites // 2
    waves = 2 * np.pi * np.arange(sites) / sites
    hop = D / jump**2
    amplitude = np.array([
        np.sum(expm((K - np.diag(hop) * 2 * (1 - np.cos(k))) * time) @ p)
        for k in waves])
    probability = np.cos(np.outer(position, waves)) @ amplitude / sites
    second = probability @ position.astype(float)**2
    fourth = probability @ position.astype(float)**4
    return second * jump**2, fourth / second**2 - 3


early_time = 5 * jump**2 / D[0]
late_time = 100 * length2 / D_mean
early_msd, early_kurtosis = walk_moments(early_time)
late_msd, late_kurtosis = walk_moments(late_time)
kurtosis_law = (6 * length2 + jump**2 / 2) / (D_mean * late_time)
assert abs(early_msd / (2 * D_mean * early_time) - 1) < 1e-5
assert abs(late_msd / (2 * D_mean * late_time) - 1) < 1e-5
assert abs(late_kurtosis / kurtosis_law - 1) < 0.02
assert early_kurtosis > 10 * late_kurtosis

# Drift and diffusion in a built-in field, summed over charge states
mu_of = lambda x: 0.45 + 0.1 * np.sin(x)
total_of = lambda x: 1 + 0.3 * np.cos(2 * x)
point, h = 0.7, 1e-4
slope = lambda f: (f(point + h) - f(point - h)) / (2 * h)
species = lambda x: populations(beta0, mu_of(x)) * total_of(x)
flux_sum = -np.sum(D * (slope(species)
                        + beta0 * charge * species(point) * slope(mu_of)))
p_here = populations(beta0, mu_of(point))
flux_law = -(p_here @ D) * (slope(total_of) + beta0 * (p_here @ charge)
                            * total_of(point) * slope(mu_of))
assert abs(flux_sum / flux_law - 1) < 1e-5

# Activation energies along different heating paths
E_fixed_mu = activation(beta0, mu0, mu0)
E_fixed_holes = activation(beta0, mu0, -1.5 / beta0)
hole_path = lambda b: np.log(band_density(b) / hole_density) / b
D_hole_path = lambda b: mean_diffusivity(b, hole_path(b))
assert abs(minus_log_slope(D_hole_path, beta0) - E_fixed_holes) < 1e-6


def D_from_mode(beta):
    q = populations(beta, mu0)
    k2 = 1e-6 / length2
    generator = exchange_generator(q, capture_rate)
    return slow_decay(generator, state_diffusivity(beta), q, k2) / k2


assert abs(minus_log_slope(D_from_mode, beta0, 1e-3) - E_fixed_mu) < 1e-4

mu_n = 0.8
electron_density = band_density(beta0) * np.exp(beta0 * (mu_n - gap))
electron_path = lambda b: gap + np.log(electron_density / band_density(b)) / b
E_fixed_electrons = activation(beta0, mu_n, gap + 1.5 / beta0)
numeric = minus_log_slope(lambda b: mean_diffusivity(b, electron_path(b)), beta0)
assert abs(numeric - E_fixed_electrons) < 1e-6

b_low, b_high = 1 / (K_B * 570.0), 1 / (K_B * 630.0)
two_point = lambda f: -np.log(f(b_low) / f(b_high)) / (b_low - b_high)
fit_mu = two_point(lambda b: mean_diffusivity(b, mu0))
fit_holes = two_point(D_hole_path)
assert abs(fit_mu - E_fixed_mu) < 2e-3
assert abs(fit_holes - E_fixed_holes) < 2e-3

# Transport mediated by an equilibrium population of the defect
site_fraction = lambda b: np.sum(
    degeneracy * np.exp(-b * (formation + charge * mu0)))
E_mediated = shares(beta0, mu0) @ (barrier + formation + charge * mu0)
numeric = minus_log_slope(
    lambda b: site_fraction(b) * mean_diffusivity(b, mu0), beta0)
assert abs(numeric - E_mediated) < 1e-6


# Fermi-level dependence and the low-temperature limit
def covariance(weights, x, y):
    return weights @ (x * y) - (weights @ x) * (weights @ y)


def energy_slope(beta, mu):
    q, w = populations(beta, mu), shares(beta, mu)
    F = formation + charge * mu
    return (w - q) @ charge - beta * (
        covariance(w, charge, barrier + F) - covariance(q, charge, F))


levels = (0.15, 0.30, 0.45, 0.60, 0.65, 0.80, 0.90, 1.05)
table = []
for mu in levels:
    q, w = populations(beta0, mu), shares(beta0, mu)
    E = activation(beta0, mu, mu)
    assert abs(minus_log_slope(lambda b: mean_diffusivity(b, mu), beta0) - E) < 1e-6
    h = 1e-4
    dlnD = (np.log(mean_diffusivity(beta0, mu + h))
            - np.log(mean_diffusivity(beta0, mu - h))) / (2 * h)
    assert abs(dlnD + beta0 * ((w - q) @ charge)) < 1e-4
    dE = (activation(beta0, mu + h, mu + h)
          - activation(beta0, mu - h, mu - h)) / (2 * h)
    assert abs(dE - energy_slope(beta0, mu)) < 1e-4
    F = formation + charge * mu
    limit = np.min(barrier + F) - np.min(F)
    cold_beta = 1 / (K_B * 60.0)
    cold = minus_log_slope(lambda b: mean_diffusivity(b, mu), cold_beta, 1e-5)
    # At a level crossing the finite step leaves only a tiny rounding error.
    assert abs(cold - limit) < 1e-4
    table.append((mu, q, w, mean_diffusivity(beta0, mu), E, limit,
                  energy_slope(beta0, mu)))

# Different stable sites: exchange alone moves the defect
k_out, k_back = K[0, 1], K[1, 0]
phase = 0.01
c = np.cos(phase / 2)
matrix = np.array([[-k_out, k_back * c], [k_out * c, -k_back]])
D_shift_numeric = -np.max(np.linalg.eigvals(matrix).real) * jump**2 / phase**2
D_shift = jump**2 * k_out * k_back / (4 * (k_out + k_back))
assert abs(D_shift_numeric / D_shift - 1) < 1e-4

print(f"temperature {temperature:.0f} K; kT = {1/beta0:.5f} eV; gap {gap:.2f} eV")
print(f"jump length {jump*1e7:.2f} nm; attempt frequency {attempt:.1e} 1/s")
print(f"prefactor a^2 nu = {jump**2*attempt:.3e} cm^2/s")
for i, name in enumerate(("+1", " 0", "-1")):
    print(f"charge {name}: E = {formation[i]:.2f} eV, M = {barrier[i]:.2f} eV, "
          f"g = {degeneracy[i]:.0f}, D = {D[i]:.3e} cm^2/s")
print("Table at 600 K, fixed mu; states ordered +1, 0, -1")
for mu, q, w, d, E, limit, s in table:
    print(f"mu {mu:.2f} eV: p = {q[0]:.3e} {q[1]:.3e} {q[2]:.3e}; "
          f"w = {w[0]:.4f} {w[1]:.4f} {w[2]:.4f}")
    print(f"   D_mean {d:.3e} cm^2/s; E_app {E:.4f} eV; "
          f"cold limit {limit:.2f} eV; dE_app/dmu {s:.3f}")
print(f"Heating paths through mu = {mu0:.2f} eV at 600 K:")
print(f"hole density {hole_density:.3e} cm^-3")
print(f"E_app at fixed mu {E_fixed_mu:.4f} eV; 570-630 K slope {fit_mu:.4f} eV")
print(f"E_app at fixed hole density {E_fixed_holes:.4f} eV; "
      f"570-630 K slope {fit_holes:.4f} eV")
print(f"mu_star at fixed hole density {-1.5/beta0:.4f} eV")
print(f"mu at fixed hole density: 570 K {hole_path(b_low):.4f} eV, "
      f"630 K {hole_path(b_high):.4f} eV")
print(f"mediated transport, fixed mu: activation {E_mediated:.4f} eV")
print(f"electron path, mu = {mu_n:.2f} eV: fixed mu "
      f"{activation(beta0, mu_n, mu_n):.4f} eV, "
      f"fixed density {E_fixed_electrons:.4f} eV")
print(f"Exchange at mu = {mu0:.2f} eV: "
      f"capture coefficient {capture_coefficient:.1e} cm^3/s")
print(f"rate 0 to +1: {k_out:.3e} 1/s; rate +1 to 0: {k_back:.3e} 1/s")
print(f"hop rate of +1 to one neighbour: {D[0]/jump**2:.3e} 1/s")
print(f"exchange length {length*1e7:.4f} nm")
for s, r in ratios.items():
    print(f"kappa*length = {s:.1f}: decay rate/(D_mean kappa^2) = {r:.4f}")
print(f"amplitude at D_mean kappa^2 t = 1, kappa*length = 0.1: "
      f"rapid {rapid:.4f}, frozen {frozen:.4f}")
print(f"early time {early_time:.3e} s: MSD/(2 D_mean t) = "
      f"{early_msd/(2*D_mean*early_time):.6f}, excess kurtosis {early_kurtosis:.2f}")
print(f"late time {late_time:.3e} s: MSD/(2 D_mean t) = "
      f"{late_msd/(2*D_mean*late_time):.6f}, excess kurtosis {late_kurtosis:.4f}")
print(f"late-time kurtosis formula {kurtosis_law:.4f}")
print(f"separate stable sites, no ordinary hops: D = {D_shift:.3e} cm^2/s")
print("no test failed")
```

Printed output:

```
temperature 600 K; kT = 0.05170 eV; gap 1.20 eV
jump length 0.25 nm; attempt frequency 1.0e+13 1/s
prefactor a^2 nu = 6.250e-03 cm^2/s
charge +1: E = 1.70 eV, M = 0.50 eV, g = 1, D = 3.945e-07 cm^2/s
charge  0: E = 2.00 eV, M = 1.00 eV, g = 2, D = 2.490e-11 cm^2/s
charge -1: E = 2.90 eV, M = 0.60 eV, g = 1, D = 5.703e-08 cm^2/s
Table at 600 K, fixed mu; states ordered +1, 0, -1
mu 0.15 eV: p = 9.010e-01 9.904e-02 2.483e-08; w = 1.0000 0.0000 0.0000
   D_mean 3.554e-07 cm^2/s; E_app 0.4851 eV; cold limit 0.50 eV; dE_app/dmu -0.160
mu 0.30 eV: p = 3.333e-01 6.667e-01 3.042e-06; w = 0.9999 0.0001 0.0000
   D_mean 1.315e-07 cm^2/s; E_app 0.5001 eV; cold limit 0.50 eV; dE_app/dmu 0.668
mu 0.45 eV: p = 2.674e-02 9.732e-01 8.078e-05; w = 0.9973 0.0023 0.0004
   D_mean 1.058e-08 cm^2/s; E_app 0.6469 eV; cold limit 0.65 eV; dE_app/dmu 1.067
mu 0.60 eV: p = 1.506e-03 9.970e-01 1.506e-03; w = 0.8429 0.0352 0.1218
   D_mean 7.048e-10 cm^2/s; E_app 0.8183 eV; cold limit 0.80 eV; dE_app/dmu 1.225
mu 0.65 eV: p = 5.716e-04 9.955e-01 3.955e-03; w = 0.4740 0.0521 0.4740
   D_mean 4.758e-10 cm^2/s; E_app 0.8566 eV; cold limit 0.85 eV; dE_app/dmu -0.012
mu 0.80 eV: p = 2.943e-05 9.326e-01 6.740e-02; w = 0.0030 0.0060 0.9910
   D_mean 3.879e-09 cm^2/s; E_app 0.6959 eV; cold limit 0.70 eV; dE_app/dmu -1.111
mu 0.90 eV: p = 3.042e-06 6.667e-01 3.333e-01; w = 0.0001 0.0009 0.9991
   D_mean 1.903e-08 cm^2/s; E_app 0.6004 eV; cold limit 0.60 eV; dE_app/dmu -0.674
mu 1.05 eV: p = 2.483e-08 9.904e-02 9.010e-01; w = 0.0000 0.0000 1.0000
   D_mean 5.138e-08 cm^2/s; E_app 0.5852 eV; cold limit 0.60 eV; dE_app/dmu 0.159
Heating paths through mu = 0.45 eV at 600 K:
hole density 1.178e+16 cm^-3
E_app at fixed mu 0.6469 eV; 570-630 K slope 0.6469 eV
E_app at fixed hole density 0.1351 eV; 570-630 K slope 0.1359 eV
mu_star at fixed hole density -0.0776 eV
mu at fixed hole density: 570 K 0.4237 eV, 630 K 0.4765 eV
mediated transport, fixed mu: activation 2.6510 eV
electron path, mu = 0.80 eV: fixed mu 0.6959 eV, fixed density 0.2563 eV
Exchange at mu = 0.45 eV: capture coefficient 1.0e-10 cm^3/s
rate 0 to +1: 1.178e+06 1/s; rate +1 to 0: 4.288e+07 1/s
hop rate of +1 to one neighbour: 6.312e+08 1/s
exchange length 0.9329 nm
kappa*length = 0.1: decay rate/(D_mean kappa^2) = 0.9901
kappa*length = 1.0: decay rate/(D_mean kappa^2) = 0.4973
kappa*length = 3.0: decay rate/(D_mean kappa^2) = 0.0998
amplitude at D_mean kappa^2 t = 1, kappa*length = 0.1: rapid 0.3715, frozen 0.9709
early time 7.921e-09 s: MSD/(2 D_mean t) = 1.000000, excess kurtosis 100.71
late time 8.227e-05 s: MSD/(2 D_mean t) = 1.000000, excess kurtosis 0.0603
late-time kurtosis formula 0.0604
separate stable sites, no ordinary hops: D = 1.792e-10 cm^2/s
no test failed
```
